# Barrier on an amorphous semiconductor with constant gap density of states

## Model and conventions

An n-type film of thickness $d$ has a blocking metal contact at $x=0$ and an ohmic back contact that holds $\psi(d)=0$. Here $\psi\ge 0$ is the upward band bending in volts, $\psi_s=\psi(0)$, $q>0$ is the elementary charge, and $C$ is capacitance per area at zero dc bias. The density of states $g$ (per volume and energy) is constant across all levels whose occupation changes. Free-carrier charge is left out, and transport is taken as instantaneous.

Raising the levels by $q\psi$ empties $gq\psi$ states per volume, so $\rho=q^2g\psi$ and Poisson's equation gives

$$\psi''=\frac{\psi}{L^2},\qquad L=\sqrt{\frac{\varepsilon}{q^2g}},\qquad \psi=\psi_s\frac{\sinh[(d-x)/L]}{\sinh(d/L)}.$$

For $d\to\infty$, $\psi=\psi_s e^{-x/L}$ and the static capacitance is $\varepsilon/L$.

States at $E_F$ relax at the rate $\nu\exp[-(E_a+q\psi)/kT]$, with $E_a=E_c-E_F$ in the neutral bulk. They are taken to follow the signal fully where this rate exceeds the angular frequency $\omega$, and not at all elsewhere. The edge lies at

$$q\psi_e=kT\ln(\nu/\omega)-E_a=kT\ln(\omega_0/\omega),\qquad \omega_0=\nu e^{-E_a/kT}.$$

## Scaling form

The quantities $C,\varepsilon,L,d,\psi_s,\psi_e$ form three dimensionless groups: $CL/\varepsilon$, $d/L$ and $\psi_s/\psi_e$. For $\psi_e>0$ let $r=\max(\psi_s/\psi_e,1)$. The signal $\delta\psi$ is linear for $x<x_e$ and proportional to $\sinh[(d-x)/L]$ beyond. Matching value and slope gives

$$C=\frac{\varepsilon}{x_e+L\tanh[(d-x_e)/L]},\qquad \sinh\frac{d-x_e}{L}=\frac{\sinh(d/L)}{r}.$$

For $d\to\infty$ at fixed $r$, $x_e=L\ln r$ and $C=\varepsilon/[L(1+\ln r)]$, so $C\propto\sqrt{\varepsilon g}$. For $\psi_e\le0$ no state follows, and $C=\varepsilon/d$.

## Limits

| Regime | Leading behaviour |
|---|---|
| $d\to\infty$, $r=1+\delta$, $\delta\ll1$ | $CL/\varepsilon=1-\delta+\tfrac32\delta^2$ |
| $d\to\infty$, $\ln r\gg1$ | $CL/\varepsilon=1/\ln r-1/\ln^2 r$ |
| $d\gg L$, fixed $r$ | $\varepsilon/(CL)=1+\ln r-(3r^2-1)e^{-2d/L}$ |
| $d\ll L$ (small $g$), fixed $r$ | $Cd/\varepsilon=1+d^2/(3L^2r^3)$ |
| $r\gg\sinh(d/L)$ | $Cd/\varepsilon=1+L\sinh^3(d/L)/(3dr^3)$ |

**Crossovers in a thick film**

- **Bending:** $C$ is independent of $\psi_s$ up to $\psi_s=\psi_e$, and halves at $\psi_s=e\,\psi_e$ ($e$ is Euler's number).
- **Frequency:** the static range ends at $\omega_s=\omega_0e^{-q\psi_s/kT}$. Just above it, $CL/\varepsilon\approx1-(kT/q\psi_s)\ln(\omega/\omega_s)$. Half the static value is reached at $\omega_{1/2}=\omega_0e^{-q\psi_s/(e\,kT)}$.
- **Temperature:** with the other parameters fixed and $\omega<\nu$, let $T_0=E_a/[k\ln(\nu/\omega)]$ and $T_s=(E_a+q\psi_s)/[k\ln(\nu/\omega)]$. Between them $r=(T_s-T_0)/(T-T_0)$.
- **Density of states:** the thick and thin asymptotes meet at $g_\times=\varepsilon(1+\ln r)^2/(q^2d^2)$.

## Numbers for a model of P-doped a-Si:H

Given are $E_a=$ 0.3 eV and $T=$ 300 K. Assumed are $\varepsilon/\varepsilon_0=$ 12, $g=$ 10¹⁷ eV⁻¹ cm⁻³, $\psi_s=$ 0.5 V, $\nu=$ 10¹² s⁻¹ and $d=$ 500 nm. Then $L=$ 81.4 nm and $\varepsilon/L=$ 130 nF/cm².

| $\omega$ (s⁻¹) | $\psi_e$ (V) | $x_e$ (nm) | $C$ (nF/cm²) |
|---|---|---|---|
| 100 | 0.295 | 42.9 | 85.5 |
| 10⁴ | 0.176 | 84.9 | 63.9 |
| 10⁶ | 0.0572 | 177 | 41.2 |

The crossovers are $\omega_s=$ 0.0364 s⁻¹, $\omega_{1/2}=$ 7420 s⁻¹ and $\omega_0=$ 9.12 × 10⁶ s⁻¹. At $\omega=$ 10⁴ s⁻¹, $T_0=$ 189 K, $T_s=$ 504 K, and half the static value is reached at 305 K. At that $\omega$ and $T=$ 300 K, $g_\times=$ 1.11 × 10¹⁶ eV⁻¹ cm⁻³, below the assumed $g$: the model film is on the thick side.